# Slope Energy of Thermionic-Field Emission through a Parabolic Schottky Barrier

**Definitions and conventions**

A metal contacts an n-type semiconductor at \(x=0\), and the semiconductor occupies \(x>0\). The net density of ionised donors \(N\) is uniform, \(\varepsilon\) is the permittivity, \(m\) the isotropic effective mass, \(q>0\) the elementary charge and \(k\) Boltzmann's constant. Equations are in SI form; energies are quoted in eV or meV.

Electron energies are measured from the conduction-band edge in the neutral bulk, where the Fermi level lies at \(\xi\). The barrier height \(\phi_B\) is measured from the metal Fermi level. A forward bias \(V>0\) raises the semiconductor Fermi level by \(qV\) relative to the metal, so the band edge rises towards the metal by

\[
E_b=\phi_B+\xi-qV. \tag{1}
\]

In the depletion approximation there are no free electrons for \(0<x<w\), and the layer ends sharply at \(x=w\). The electron potential energy then obeys \(U''=q^2N/\varepsilon\), with \(U=U'=0\) at \(x=w\). Integrating twice gives

\[
U(x)=a(w-x)^2,\qquad a=\frac{q^2N}{2\varepsilon},\qquad E_b=aw^2. \tag{2}
\]

The image force is omitted at first. Two further definitions are

\[
E_{00}=\hbar\sqrt{\frac{a}{2m}}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}},\qquad u=\frac{E_{00}}{kT}. \tag{3}
\]

**Why the product of two exponentials matters**

The current from semiconductor to metal is a sum over wavevectors, with a factor 2 for spin:

\[
J=q\,\frac{2}{(2\pi)^3}\int d^3k\; v_x\,\mathcal T(E)\,f .
\]

Here \(v_x\) is the speed towards the metal, \(f\) the Fermi function and \(E\) the energy of motion normal to the contact. The transmission \(\mathcal T\) is assumed to depend on \(E\) alone. Since \(v_x\,dk_x=dE/\hbar\) and \(d^2k_t=(2\pi m/\hbar^2)\,dE_t\), the integral over transverse energy \(E_t\) is

\[
\int_0^\infty\frac{dE_t}{1+e^{(E+E_t-\xi)/kT}}=kT\ln\!\left[1+e^{(\xi-E)/kT}\right],
\]

and therefore

\[
J=\frac{qmkT}{2\pi^2\hbar^3}\int_0^\infty \mathcal T(E)\,\ln\!\left[1+e^{(\xi-E)/kT}\right]dE. \tag{4}
\]

Several \(kT\) above the Fermi level the logarithm reduces to \(e^{(\xi-E)/kT}\). Below the barrier top the WKB approximation gives \(\mathcal T=e^{-S(E)}\). The integrand is then proportional to

\[
P(E)=e^{-S(E)}\,e^{-E/kT}. \tag{5}
\]

The first factor grows with energy and the second falls. The return flow from the metal multiplies the current by \(1-e^{-qV/kT}\), which is close to one when \(qV\) is several \(kT\).

**The tunnelling exponent**

Let \(y=w-x\). An electron of energy \(E<E_b\) meets the barrier at \(y_0=\sqrt{E/a}\) and leaves it at the metal, \(y=w\). Hence

\[
S=\frac{2}{\hbar}\int_{y_0}^{w}\!\sqrt{2m(ay^2-E)}\,dy=\frac{2\sqrt{2ma}}{\hbar}\,I,\qquad I=\int_{y_0}^{w}\!\sqrt{y^2-y_0^2}\,dy. \tag{6}
\]

Integration by parts, followed by writing \(y^2=(y^2-y_0^2)+y_0^2\), gives

\[
I=w\sqrt{w^2-y_0^2}-\int_{y_0}^{w}\frac{y^2\,dy}{\sqrt{y^2-y_0^2}}
=w\sqrt{w^2-y_0^2}-I-y_0^2\,\mathrm{arcosh}\frac{w}{y_0}.
\]

This is solved for \(I\). With \(e=E/E_b=y_0^2/w^2\) and \(r=\sqrt{1-e}\),

\[
I=\frac{w^2}{2}\left[r-e\,\mathrm{arcosh}\frac{1}{\sqrt e}\right].
\]

If \(\cosh\theta=1/\sqrt e\), then \(\tanh\theta=\sqrt{1-e}=r\), so the inverse hyperbolic cosine equals \(\mathrm{artanh}\,r\). The factor in front is \(\sqrt{2ma}\,w^2/\hbar=\sqrt{2m/a}\,E_b/\hbar=E_b/E_{00}\). Thus

\[
S(E)=\frac{E_b}{E_{00}}\left[r-e\,\mathrm{artanh}\,r\right]. \tag{7}
\]

At the bulk band edge, \(e=0\), this is \(E_b/E_{00}\); at the barrier top it vanishes.

**Locating the maximum**

From \(r^2=1-e\) follow \(dr/de=-1/(2r)\) and

\[
\frac{d}{de}\,\mathrm{artanh}\,r=\frac{1}{1-r^2}\,\frac{dr}{de}=-\frac{1}{2er}.
\]

The derivative of (7) is therefore

\[
\frac{dS}{dE}=\frac{1}{E_{00}}\left[-\frac{1}{2r}-\mathrm{artanh}\,r+\frac{1}{2r}\right]=-\frac{\mathrm{artanh}\,r}{E_{00}}. \tag{8}
\]

The product (5) is stationary where \(dS/dE+1/kT=0\), that is, where

\[
\mathrm{artanh}\,r=u,\qquad r=\tanh u,\qquad E_m=E_b(1-r^2)=\frac{E_b}{\cosh^2u}. \tag{9}
\]

Differentiating (8) once more gives

\[
\frac{d^2S}{dE^2}=\frac{1}{2E_{00}E_b\,e\,r}>0. \tag{10}
\]

So \(S+E/kT\) is convex, and its one stationary point is a minimum. The product \(P\) has a single maximum below the barrier top. Equation (8) also shows why the maximum cannot sit at the top in this model: there \(dS/dE=0\), so a small step down in energy gains more in occupation than it loses in transmission.

At the maximum \(e\,\mathrm{artanh}\,r=eu\), while \(E_m/kT=(E_b/E_{00})\,eu\). These terms cancel:

\[
S(E_m)+\frac{E_m}{kT}=\frac{E_b}{E_{00}}\left[\tanh u-eu+eu\right]=\frac{E_b}{E_{00}}\tanh u .
\]

The largest value of the product is thus

\[
P(E_m)=e^{-E_b/E_0},\qquad E_0=E_{00}\coth\frac{E_{00}}{kT}. \tag{11}
\]

By (1), a change of bias at fixed \(N\) and \(T\) changes this factor as \(e^{qV/E_0}\), which is why \(E_0\) is called the slope energy.

The result was compared with a numerical search for the maximum that used the integral (6) directly. With \(E_b=0.592\) eV and \(E_{00}=19.97\) meV held fixed and \(u=0.4\), 0.77 and 1.5, the position agreed with (9) within 0.1% and the exponent with (11) within one part in \(10^6\).

**A second reading of the exponent**

The parabola (2) is one side of an oscillator well with \(\tfrac12m\omega^2=a\), so (3) gives \(E_{00}=\hbar\omega/2\). The mean thermal energy of that oscillator is

\[
\hbar\omega\left[\frac12+\frac{1}{e^{2u}-1}\right]=\frac{\hbar\omega}{2}\coth u=E_0 .
\]

Half of it is potential energy, so \(a\langle y^2\rangle=E_0/2\). A Gaussian density with this variance falls from the centre to \(y=w\) by the factor

\[
e^{-w^2/2\langle y^2\rangle}=e^{-aw^2/E_0}=e^{-E_b/E_0}.
\]

The Gaussian form was not assumed in the check: a sum over 400 oscillator eigenstates, for \(E_b/E_{00}=29.64\) and \(u=0.7725\), gave the logarithm of this ratio as \(-E_b/E_0=-19.216\) within one part in \(10^6\). The same exponent thus appears, without WKB, in this related equilibrium problem. This is not a second derivation of the current, whose electrons come from a flat band and not from a well.

**The current and its slope**

The current is an integral over \(P\), not its peak value. Near \(E_m\) the product is a Gaussian whose variance is the inverse of (10), taken at \(e=1/\cosh^2u\) and \(r=\tanh u\):

\[
\sigma^2=\frac{2E_{00}E_b\tanh u}{\cosh^2u}. \tag{12}
\]

If the peak lies well inside the range of integration, the integral is \(\sqrt{2\pi}\,\sigma\,e^{-E_b/E_0}\), and (4) becomes

\[
J\simeq\frac{qmkT}{2\pi^2\hbar^3}\,e^{\xi/kT}\,\sqrt{2\pi}\,\sigma\,e^{-E_b/E_0}. \tag{13}
\]

Since \(\sigma\propto\sqrt{E_b}\) and \(dE_b/d(qV)=-1\),

\[
\frac{d\ln J}{d(qV)}\simeq\frac{1}{E_0}-\frac{1}{2E_b}. \tag{14}
\]

The energy \(E_0\) is therefore the slope energy of the exponential factor. The reciprocal slope of the current itself is somewhat larger.

**Limits and conditions**

*Hot contact, \(u\ll1\).* With \(\coth u\simeq1/u+u/3\),

\[
E_0\simeq kT+\frac{E_{00}^2}{3kT}. \tag{15}
\]

The excess over \(kT\) is proportional to \(N\). The peak moves towards the barrier top, and (13) needs \(E_b-E_m=E_b\tanh^2u\) to be well above \(\sigma\). Squaring this condition and using (12) gives

\[
E_b\gg\frac{2E_{00}}{\cosh^2u\,\tanh^3u}\;\longrightarrow\;\frac{2(kT)^3}{E_{00}^2}\qquad(u\ll1).
\]

When this fails, a substantial part of the current passes over the barrier.

*Cold contact, \(u\gg1\).* Here \(E_0\to E_{00}\), but \(E_m\to0\). In a degenerate semiconductor the peak then falls below the Fermi level, where the Boltzmann factor is wrong. The current comes from electrons near \(E=\xi\), and the leading slope follows from (7) at fixed \(E\). Because \(e=E/E_b\), one has \(\partial e/\partial E_b=-e/E_b\), and with (8)

\[
\frac{\partial S}{\partial E_b}=\frac{1}{E_{00}}\left[r-e\,\mathrm{artanh}\,r+e\,\mathrm{artanh}\,r\right]=\frac{r}{E_{00}}. \tag{16}
\]

The cold slope energy is thus about \(E_{00}/\sqrt{1-\xi/E_b}\), slightly above \(E_{00}\). Setting \(r=\tanh u\) in (16) recovers \(1/E_0\): at a maximum, the shift of \(E_m\) with bias makes no first-order contribution.

**Example: an implanted GaAs contact**

Take silicon-implanted, annealed n-type GaAs with \(m=0.067\,m_e\), relative permittivity 12.9 and \(\phi_B=0.80\) eV. The implanted concentration is \(2\times10^{18}\ \mathrm{cm^{-3}}\) and half of it is active, so \(N=1\times10^{18}\ \mathrm{cm^{-3}}\). At 300 K, \(kT=25.85\) meV, and the bulk Fermi level is at \(\xi=0.042\) eV. For \(V=0.25\) V,

\[
E_b=0.800+0.042-0.250=0.592\ \mathrm{eV}.
\]

Equation (3) gives \(E_{00}=19.97\) meV (\(7.34\times10^{-4}\) hartree), so \(u=19.97/25.85=0.7725\) and \(\tanh u=0.6484\). Then

\[
E_0=\frac{19.97}{0.6484}=30.80\ \mathrm{meV},\qquad
E_m=0.592\,(1-0.6484^2)=0.343\ \mathrm{eV}.
\]

The hot-contact form (15) gives \(25.85+5.14=30.99\) meV, already close. The width (12) is \(\sigma=0.094\) eV. The peak lies \(11.7\,kT\) above the Fermi level and \(2.6\,\sigma\) below the barrier top, and 0.3% of the model current passes over the top. The Gaussian estimate exceeds the full energy integral by 2%.

The prefactor also changes the slope. From (14),

\[
\frac{1}{0.03080}-\frac{1}{2(0.592)}=32.47-0.84=31.63\ \mathrm{eV^{-1}},
\]

or 31.62 meV. The full integral gives 31.66 meV.

Temperature was then varied with \(N\), \(\phi_B\) and \(V\) fixed, using Fermi occupation in (4). At 200 K, \(E_0=24.3\) meV and the integral gives 24.9 meV; at 400 K the values are 38.2 and 39.6 meV. At 77 K, \(E_m=0.006\) eV lies below \(\xi=0.054\) eV, so the derivation of (11) does not apply. Its value, 20.1 meV, is still near the computed 20.9 meV because both are close to \(E_{00}\). Equation (16), with \(E_b=0.604\) eV, gives \(19.97/\sqrt{1-0.054/0.604}=20.9\) meV. This close match is partly accidental: (16) omits the bias dependence of the prefactor, and at 10 to 30 K the integral falls to about 20.6 meV while (16) stays at 20.9 meV.

**What a real contact changes**

The material parameters above are rough typical values for GaAs. An active concentration of \(10^{18}\ \mathrm{cm^{-3}}\) is a realistic level for implanted silicon; full activation of \(2\times10^{18}\ \mathrm{cm^{-3}}\) would be demanding. Silicon can also act as an acceptor in GaAs, and \(N\) is the net ionised density. Several omitted effects were added, one at a time, to the 300 K integral. The largest change comes from the band structure: replacing \(U-E\) under the root in (6) by \((U-E)[1-(U-E)/E_g]\), with \(E_g=1.42\) eV, raises the slope energy by 1.7 meV. This replacement uses the normal energy alone and is kept in the combined model below; if the two-band relation is applied to the total energy at conserved transverse wavevector, the rise is about 1.4 meV. Solving the wave equation with matching at the metal instead of using WKB adds 0.4 meV, for an assumed metal band 5.5 eV deep with the free-electron mass; this shift depends on the assumed depth, from below 0.1 meV at 2 eV to about 0.7 meV at 11.7 eV. Doping that is 20% lower at the surface and rises linearly to \(N\) at the depletion edge subtracts 0.4 meV. The image force, with the static permittivity, subtracts 0.3 meV, although it lowers the barrier. Free carriers at the depletion edge add 0.06 meV; Fermi occupation and return flow each change the result by less than 0.01 meV.

A combined model with Fermi occupation, return flow, free carriers, image force and the two-band relation gives 32.7 meV. Its shift of 1.1 meV from the plain integral is smaller than the 1.5 meV sum of the separate shifts, so the effects are not additive. Interface layers, traps and series resistance are not included. Nor is the discreteness of the donors, whose typical spacing \(N^{-1/3}=10\) nm is not small beside the depletion width of 29 nm.

These shifts matter when (11) is inverted to find the active donor density from a measured slope. By (15), \(N\) is roughly proportional to the small difference between slope energy and \(kT\), here \(30.80-25.85=4.95\) meV. An error of 1 meV in the slope energy is then about 20% in \(N\). Inserting the plain integral's slope energy into (11) overestimates the true \(N\) by 18%, mainly through the prefactor term in (14). The combined model's slope energy leads to an overestimate of 41%.

The discrepancy depends on activation. With the implanted concentration, \(\phi_B\), \(V\) and \(T\) fixed, active shares of 25%, 50% and 100% give \(E_0=28.4\), 30.8 and 35.4 meV, while the combined model gives 29.4, 32.7 and 40.1 meV. The gap between the two grows with activation; the separate effects were not resolved at each activation, so its cause is left open here. For this contact, (11) gives the right direction of change with activation but only about two thirds of the rise found in the combined model. At 50% activation, inverting the plain integral instead of (11) accounts for the prefactor and reduces the overestimate of \(N\) from 41% to about 22%; the remainder comes from the added effects, chiefly the band structure. The main values are in the numerical output below.

## Computed values

```
inputs: mass 0.067 m_e, eps_r 12.9, gap 1.42 eV, phi_B 0.8 eV
implanted 2.0e+18 cm^-3, active share 0.5
active donors N = 1.00e+18 cm^-3
T = 300 K, forward bias = 0.25 V
kT = 25.85 meV
E00 = 19.97 meV = 7.339e-04 hartree
u = E00/kT = 0.7725, tanh u = 0.6484
E0 = E00 coth u = 30.80 meV; E0/kT = 1.1914
bulk Fermi level above band edge = 41.9 meV
band bending Eb = 0.5919 eV
peak energy Em = 0.3431 eV, width sigma = 0.0943 eV
(Em - Fermi level)/kT = 11.65
(Eb - Em)/sigma = 2.64
Eb/E0 = 19.216, Eb/kT = 22.895, Eb/E00 = 29.637
depletion width = 29.05 nm, donor spacing N^(-1/3) = 10.00 nm
largest field = 0.407 MV/cm
share of current passing above barrier top = 0.28 %
Gaussian estimate / full integral = 1.0203
current density, Boltzmann and WKB = 1.480e-01 A/cm^2
slope energy with -1/(2Eb) term = 31.62 meV
slope energy, full integral = 31.66 meV
  shift on doubling meshes = -0.0001 meV
change of slope energy from each neglected effect:
  Fermi occupation: +0.007 meV
  return flow from metal: -0.002 meV
  free carriers at depletion edge: +0.060 meV
  image force (static eps): -0.278 meV
  two-band dispersion in gap: +1.694 meV
  20% lower doping at surface: -0.372 meV
  wave matching instead of WKB: +0.442 meV
    metal band depth 5.5 eV; mesh shift -0.0000 meV
combined model (first five effects) = 32.74 meV
  shift on doubling meshes = 0.0003 meV
donors read from slope by simple formula / true donors:
  full integral 1.182, combined 1.413
T (K): E0, full integral with Fermi occupation (meV); Em, Fermi level (eV)
  77: 20.07, 20.91; 0.0058, 0.0537
  200: 24.34, 24.92; 0.1957, 0.0492
  300: 30.80, 31.67; 0.3431, 0.0419
  400: 38.24, 39.61; 0.4230, 0.0316
active share: N (cm^-3); E00, E0, combined model (meV) at 300 K
  0.25: 5.0e+17; 14.12, 28.37, 29.42
  0.5: 1.0e+18; 19.97, 30.80, 32.74
  1.0: 2.0e+18; 28.24, 35.40, 40.13
```
